# Elliptic-integral image correction to the Fowler-Nordheim exponent in a gate dielectric

When a tunnelling current through a gate dielectric is calculated from a barrier height, one must decide how the image force enters: leave the barrier triangular, lower the whole triangle by the Schottky amount, or keep its height and multiply the exponent by a correction factor. For the aluminium oxide example below, the last two choices differ in the transmission estimate by a factor of nearly 900. The correction factor follows from the actual barrier shape.

Let a planar metal fill $x<0$ and a dielectric of relative permittivity $\varepsilon$ fill $x>0$. Energies are measured from the metal's Fermi level, $e>0$ is the elementary charge, and $F>0$ is the magnitude of the uniform field in the dielectric, directed so that it pulls electrons away from the metal. An electron at $x$ is attracted by an image charge $+e$ at $-x$, a distance $2x$ away, with force $e^2/[4\pi\varepsilon_0\varepsilon(2x)^2]$. The image moves with the electron, so the energy is the work done against this force:

$$-\int_x^\infty\frac{e^2}{16\pi\varepsilon_0\varepsilon\,x'^2}\,dx'=-\frac{B}{x},\qquad B=\frac{e^2}{16\pi\varepsilon_0\varepsilon}.$$

With a conduction-band offset $\varphi$ the barrier is

$$V(x)=\varphi-eFx-\frac{B}{x}.$$

Setting $V'=-eF+B/x^2=0$ puts its top at $x_{\rm top}=\sqrt{B/eF}$, with height $\varphi-2\sqrt{BeF}$. Define

$$l=\frac{4BeF}{\varphi^2}=\frac{e^3F}{4\pi\varepsilon_0\varepsilon\varphi^2},\qquad y=\sqrt l .$$

The top is then at $\varphi(1-y)$, and a barrier exists at the Fermi level for $0<l<1$.

For an electron at the Fermi level with no transverse momentum and a constant mass $m$ in the dielectric, the WKB estimate is $T\approx e^{-G}$, where

$$G=\frac{2\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}\sqrt{V(x)}\,dx$$

and $V(x_1)=V(x_2)=0$. The exit point $x_2$ must lie inside the film. Put $x=\varphi s/(eF)$. Then $B/x=BeF/(\varphi s)=\varphi l/(4s)$, and

$$G=2\lambda I,\quad \lambda=\frac{\sqrt{2m}\,\varphi^{3/2}}{\hbar eF},\quad I=\int_{s_-}^{s_+}\sqrt{1-s-\frac{l}{4s}}\;ds .$$

The radicand is $-(s^2-s+l/4)/s=(s_+-s)(s-s_-)/s$, with

$$s_\pm=\frac{1\pm\sqrt{1-l}}{2},\qquad s_++s_-=1,\qquad s_+s_-=\frac l4 .$$

Without the image, $I=\int_0^1\sqrt{1-s}\,ds=2/3$, which gives the triangular exponent

$$G_0=\frac{4\lambda}{3}=\frac{4\sqrt{2m}\,\varphi^{3/2}}{3\hbar eF}.$$

The correction factor is therefore $v=G/G_0=\tfrac32 I$.

To evaluate $I$, let $\delta=s_+-s_-$, $k^2=\delta/s_+=1-s_-/s_+$ and $s=s_+(1-k^2\sin^2\theta)$. Then $s_+-s=\delta\sin^2\theta$, $s-s_-=\delta\cos^2\theta$ and $ds=-2\delta\sin\theta\cos\theta\,d\theta$. As $s$ rises from $s_-$ to $s_+$, $\theta$ falls from $\pi/2$ to 0, which absorbs the minus sign. Writing $\Delta=\sqrt{1-k^2\sin^2\theta}$,

$$I=\frac{2\delta^2}{\sqrt{s_+}}M=2s_+^{3/2}k^4M,\qquad M=\int_0^{\pi/2}\frac{\sin^2\theta\cos^2\theta}{\Delta}\,d\theta .$$

The complete elliptic integrals of modulus $k$ are $K=\int_0^{\pi/2}d\theta/\Delta$ and $E=\int_0^{\pi/2}\Delta\,d\theta$. Let $A_2$ and $A_4$ be the integrals of $\sin^2\theta/\Delta$ and $\sin^4\theta/\Delta$ over the same range, so that $M=A_2-A_4$. Since $k^2\sin^2\theta=1-\Delta^2$, we have $A_2=(K-E)/k^2$. A second relation comes from

$$\frac{d}{d\theta}(\sin\theta\cos\theta\,\Delta)=(1-2\sin^2\theta)\Delta-\frac{k^2\sin^2\theta\cos^2\theta}{\Delta}.$$

The left side integrates to zero. On the right, $\int\sin^2\theta\,\Delta\,d\theta=A_2-k^2A_4$, because $\Delta=\Delta^2/\Delta$. Hence

$$0=E-2A_2+2k^2A_4-k^2(A_2-A_4),$$

so $3k^2A_4=(2+k^2)A_2-E$. Substitution gives

$$M=\frac{E-2(1-k^2)A_2}{3k^2}=\frac{(2-k^2)E-2(1-k^2)K}{3k^4}.$$

Finally $s_+(2-k^2)=s_++s_-=1$ and $s_+(1-k^2)=s_-$, so $I=\tfrac23\sqrt{s_+}\,(E-2s_-K)$ and

$$\boxed{G=G_0\,v,\qquad v=\sqrt{s_+}\,\bigl[E(k)-2s_-K(k)\bigr].}$$

This is the exact value of the WKB integral for this barrier; it is not an exact transmission. As $l\to1$, $s_\pm\to\frac12$ and $k\to0$, so $E$ and $K$ both tend to $\pi/2$ and $v\to0$. The barrier is then vanishing, and $e^{-G}$ no longer serves as an estimate of $T$.

The change of $G$ with barrier height is also needed. Differentiating under the integral produces no endpoint terms, because $V$ vanishes there:

$$\frac{\partial G}{\partial\varphi}=\frac{\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}\frac{dx}{\sqrt V}
=\frac{\sqrt{2m\varphi}}{\hbar eF}\int_{s_-}^{s_+}\sqrt{\frac{s}{(s_+-s)(s-s_-)}}\,ds .$$

Under the same substitution the integrand times $|ds|$ is $2\sqrt{s_+}\,\Delta\,d\theta$. Therefore

$$\frac{\partial G}{\partial\varphi}=\frac{2\sqrt{2m\varphi}}{\hbar eF}\,t=\frac{3G_0}{2\varphi}\,t,\qquad t=\sqrt{s_+}\,E(k).$$

The semiclassical traversal time $\tau=\int m\,dx/\sqrt{2mV}$ equals $(\hbar/2)\,\partial G/\partial\varphi$.

The slope against $1/F$ follows by scaling. At fixed $F$, $G\propto\varphi^{3/2}v(l)$ and $l\propto\varphi^{-2}$, so $t=v-\frac43 l\,v'(l)$, or $l\,v'=\frac34(v-t)$. At fixed $\varphi$, $G\propto F^{-1}v(l)$ and $l\propto F$, so

$$\frac{\partial G}{\partial(1/F)}=FG_0\,\sigma,\qquad \sigma=v-l\,v'=\frac{v+3t}{4}.$$

When $l$ is small, as in the example below, $k$ is close to 1. Let $q=1-k^2=s_-/s_+\approx l/4$ and use $\alpha=\pi/2-\theta$, so that $\Delta^2=\sin^2\alpha+q\cos^2\alpha$. Split the integral for $K$ at an angle $a$ with $\sqrt q\ll a\ll1$. The inner part is $\int_0^a d\alpha/\sqrt{\alpha^2+q}\approx\ln(2a/\sqrt q)$ and the outer part is $\int_a^{\pi/2}d\alpha/\sin\alpha\approx\ln(2/a)$. Their sum is $K\approx L=\ln(4/\sqrt q)$. Also

$$\frac{dE}{dq}=\frac12\int_0^{\pi/2}\frac{\cos^2\alpha}{\Delta}\,d\alpha\approx\frac12(L-1),$$

because $\cos^2\alpha=1-\sin^2\alpha$ and $\int\sin^2\alpha/\Delta\,d\alpha\to1$. Integration from $E=1$ at $q=0$ gives $E\approx1+\frac q2(L-\frac12)$. With $s_-\approx l/4$ and $\sqrt{s_+}\approx1-l/8$,

$$v\approx\left(1-\frac l8\right)\left[1+\frac l8\left(L-\frac12\right)-\frac l2L\right]\approx1-\frac{3l}{16}-\frac{3l}{8}L .$$

Since $L=\ln(8/\sqrt l)=3\ln2-\frac12\ln l$,

$$v\approx1-\left(\frac3{16}+\frac98\ln2\right)l+\frac3{16}\,l\ln l,\qquad \sigma\approx1-\frac{3l}{16}.$$

The logarithm cancels from $\sigma$. The consequence for the current is clearest in terms of

$$C=G_0l=\frac{\sqrt{2m}\,e^2}{3\pi\varepsilon_0\varepsilon\hbar\sqrt\varphi},$$

which does not contain the field. The gain over the triangular barrier is, to this order,

$$e^{G_0-G}\approx\exp\!\left[C\left(\frac3{16}+\frac98\ln2\right)\right]l^{-3C/16}.$$

The image thus multiplies the transmission by a factor that varies as $F^{-3C/16}$, a weak power when $C$ is of order 1, as in the example below. It shifts a Fowler-Nordheim plot, $\ln(J/F^2)$ against $1/F$, much more than it tilts it.

The current density $J$ itself follows by summing over electrons. Let transverse momentum $\hbar k_\parallel$ be conserved, and let $\epsilon=\hbar^2k_\parallel^2/2m$ be the transverse energy in the dielectric. An electron of total energy $\mathcal E$ meets a barrier of height $\varphi-\mathcal E+\epsilon$. Counting two spins, with $v_x\,dk_x=d\mathcal E/\hbar$ and $d^2k_\parallel/(2\pi)^2=m\,d\epsilon/(2\pi\hbar^2)$, the zero-temperature current into empty states is

$$J=\frac{em}{2\pi^2\hbar^3}\int_{-\infty}^0\!d\mathcal E\int_0^\infty\!d\epsilon\;e^{-G(\varphi-\mathcal E+\epsilon)}
=\frac{em}{2\pi^2\hbar^3}\int_0^\infty u\,e^{-G(\varphi+u)}\,du .$$

Here $u=\epsilon-\mathcal E$, and the factor $u$ is the length of the line of constant $u$, measured in $\epsilon$. The infinite limits are harmless when the exponential cuts off well within the metal's band. To leading order $G(\varphi+u)\approx G+u/w$ with $w=(\partial G/\partial\varphi)^{-1}$, the integral is $w^2e^{-G}$, and the mass cancels from the prefactor:

$$J\approx\frac{e^3F^2}{16\pi^2\hbar\varphi t^2}\,e^{-G}.$$

Consider now a metal on 10 nm of amorphous Al₂O₃ at 6.0 MV/cm, which is 0.60 V/nm. Rough typical values are $\varphi=3.0$ eV, $m=0.30\,m_e$ ($m_e$ is the free-electron mass) and an optical permittivity of 2.8. With $B=0.1286$ eV nm,

$$l=\frac{4(0.1286)(0.60)}{3.0^2}=0.0343,\qquad y=0.185 .$$

The roots are $s_+=0.99135$ and $s_-=0.00865$. Multiplied by $\varphi/eF=5.0$ nm, they put the turning points at 4.96 nm and 0.043 nm. With $E=1.0142$ and $K=3.763$,

$$v=\sqrt{0.99135}\,[1.0142-2(0.00865)(3.763)]\approx0.945 .$$

The triangular exponent 32.40 falls to 30.62, so the transmission estimate rises by $e^{1.78}=5.9$. Here $C=1.11$, and the predicted power of the field is $-3C/16=-0.21$. The computed gain indeed falls only from 6.45 at 4 MV/cm to 5.59 at 8 MV/cm.

A triangle of height $\varphi(1-y)=2.445$ eV would instead have the exponent $G_0(1-y)^{3/2}=23.8$ and a gain of about 5300. It removes 0.555 eV along the whole path, whereas the image energy halfway along, at 2.5 nm, is only $0.1286/2.5=0.05$ eV.

For the slope, $t=1.010$ and $\sigma=0.994$. If the slow variation of $t^{-2}$ is ignored and the mass is known, a barrier height taken from the slope without the image correction is low by about $\frac23(0.0064)=0.4\%$, since the slope varies as $\varphi^{3/2}$. The intercept of the tangent at this field, however, is raised by $G_0(\sigma-v)\approx1.57$, a factor of 4.8 in an emitting area inferred from it, or about 4.7 when $t^{-2}$ is kept.

The current formula gives $9.1\times10^{-7}$ A/cm², against $8.9\times10^{-7}$ A/cm² from the energy integral with the full $G(\varphi+u)$. The sign and size of the difference follow from the next term of the expansion. With $G''\approx1/(2\varphi w)$ and a weighted mean $\langle u^2\rangle=6w^2$, the relative change is $-\frac12G''\langle u^2\rangle=-\frac32w/\varphi$. For $w=0.061$ eV this is $-3\%$.

The exponent was also tested against the Schrödinger equation at $l=0.25$, with the metal band bottom $3\varphi$ below the Fermi level and equal masses on both sides. Increasing $\lambda$ from 200 to 300 amounts to reducing $\hbar$, and the change in $-\ln T$ removes any constant prefactor. It gives $v=0.6893$, against 0.6900 from the elliptic formula. The prefactor is not quite constant: it oscillates between about 0.91 and 1.04 for $\lambda$ from 100 to 400, and other pairs in that range give $v$ from 0.6897 to 0.6904.

At the example's own parameters the prefactor is not 1. For a metal with a Fermi energy of 10 eV and the free-electron mass, and with the potential cut off at the band bottom, the wave solution gives $T/e^{-G}=2.00$ for the triangle. With the image it gives 2.0 if the mass changes at $x=0$ and 1.84 if it changes at the cutoff point, 0.01 nm further out, so the gain is 5.9 or 5.5 according to this detail of the interface. For Fermi energies from 5 to 12 eV and either choice, the gain lies between about 5.3 and 7.0. An abrupt metallic collector adds interference: as the thickness runs from 9.5 to 10.5 nm at fixed field, $T$ varies between about 0.8 and 1.3 times its value without collector reflection.

In the comparisons that follow, the factors given for the current are ratios of $e^{-G}$ with the prefactor held fixed, except those for temperature, which come from the energy integral.

The image law itself is less secure. The inner turning point, 0.043 nm from the interface, is at a distance where a classical continuum has no justification. Moving the image plane 0.1 nm into the metal multiplies the current by 0.52. The permittivity is also uncertain. The optical value requires the traversal to be short compared with the lattice response, but $\tau=5.4$ fs and a polar phonon of roughly 0.08 eV give $\omega\tau=0.65$, which is no clear separation. The static permittivity, roughly 9, would multiply the current by 0.32 and leave a gain of only $e^{32.40-31.77}=1.9$. Including the images in both electrodes changes the current by a factor of 1.08.

Set beside a real Al₂O₃ gate stack, the chosen field is below a rough breakdown field of 8 MV/cm, and the barrier and mass are plausible but vary with electrode and deposition. The largest departure sized here is the parabolic band. The two-band form $\kappa^2=2mV(1-V/E_g)/\hbar^2$ for the decay constant $\kappa$, with a gap $E_g$ of roughly 6.5 eV and the same band-edge mass, lowers $G$ to 26.45 and raises $e^{-G}$ 65 times; the energy integral, with $k_\parallel^2$ added to $\kappa^2$, raises the current about 80 times. A mass fitted with the parabolic law may already contain part or all of this. A barrier higher by 0.1 eV multiplies the current by 0.19. Heating from 0 K to 300 K multiplies it by 1.4, and to 400 K by 1.8, with the barrier held fixed and the parabolic band; with the two-band form the factors are 1.2 and 1.4. Trapped electrons matter too. A sheet of $10^{12}$ cm⁻² at depth $z$ in a film of thickness $d$, at fixed voltage, lowers the injecting field by $(1-z/d)$ times 0.20 MV/cm. The full drop over the whole path would multiply the current by 0.33, but no depth in this film achieves that, because beyond the sheet the field is raised. A sheet at half the thickness, close to the exit point, gives half the drop and a factor of 0.58; the smallest factor, 0.57, occurs near $z=4.5$ nm. Trap-assisted conduction is left out and has not been sized. The absolute current is therefore uncertain by orders of magnitude. The image correction is worth keeping in the exponent, but its size depends on the permittivity and on the first tenths of a nanometre. The numerical output lists the values behind these comparisons.

## Values computed for the example and the checks

```
TESTS
worst relative error of v, quadrature: 2.2e-16
worst relative error of t, differences: 3.8e-08
worst relative error of sigma, differences: 3.3e-08
v at l=0.25: Schroedinger 0.6893, elliptic 0.6900
INPUTS (rough typical values)
barrier 3.0 eV, mass 0.30 m_e, field 6.0 MV/cm
permittivity: optical 2.8, static 9.0
film 10.0 nm, gap 6.5 eV, metal Fermi energy 10.0 eV
phonon 0.08 eV, breakdown field 8.0 MV/cm
RESULTS
B = 0.1286 eV nm
l = 0.03428, y = 0.1852
barrier lowering 0.555 eV, top 2.445 eV
top at 0.463 nm; turning points 0.0432, 4.957 nm
s+ = 0.99135, s- = 0.00865, k^2 = 0.99128
K = 3.7633, E = 1.01424
v = 0.9451, t = 1.0098, sigma = 0.9936
G0 = 32.402, G = 30.621, G0-G = 1.780
WKB gain exp(G0-G) = 5.93
C = G0*l = 1.1109, gain power of F = -0.208
triangle of height phi(1-y): exponent 23.833, gain 5.27e+03
4 MV/cm: v = 0.9617, G = 46.739, gain = 6.45
6 MV/cm: v = 0.9451, G = 30.621, gain = 5.93
8 MV/cm: v = 0.9292, G = 22.580, gain = 5.59
energy width 1/(dG/dphi) = 0.0611 eV
J closed 9.117e-07 A/cm2, energy integral 8.863e-07 A/cm2
NEGLECTED EFFECTS
static permittivity: G = 31.773, current factor 0.316
traversal time 5.38 fs, phonon omega*tau = 0.65
images in both electrodes: G = 30.543, current factor 1.082
image plane 0.1 nm behind interface: G = 31.280, current factor 0.518
two-band dispersion, same mass: G = 26.452, current factor 64.7
current at 300 K / current at 0 K = 1.377
current at 400 K / current at 0 K = 1.819
barrier higher by 0.1 eV: current factor 0.192
trapped charge 1e+12 cm^-2: field drop up to 0.201 MV/cm, current factor 0.327
Schroedinger T/exp(-G): image 1.844, triangle 2.004
Schroedinger gain from image: 5.46
abrupt collector, film 9.5-10.5 nm: T/T_open from 0.798 to 1.294
```
